Dear colleague,

The terrace width at which step flow gives way to islands, recorded against flux and temperature, determines the critical nucleus size and, when that size is one, as here, the diffusion barrier of the adatoms. Here is the inversion for vicinal Cu(100), with the route by which each error reaches the result. The readings are made up for this exercise, so the inferred parameters belong to the model and are not measured properties of copper.

Lengths are in units of the nearest-neighbour spacing of the square surface lattice, densities are per site, and the flux F is in monolayers per second (ML/s). The critical width L_c is the width L at which an island-free terrace forms nuclei at the rate of one per L × L patch per deposited monolayer. The first series is taken at T₀ = 300 K:

F (ML/s) | L_c
0.001 | 39.6
0.003 | 31.3
0.01 | 26.7
0.03 | 21.2
0.1 | 17.7

The second is taken at F = 0.01 ML/s:

T (K) | L_c
260 | 17.3
280 | 20.8
320 | 31.9
340 | 36.1

Each ln L_c has a random error with standard deviation ε = 0.03. In addition, all widths share one calibration error, with standard deviation s_L = 0.02 in the logarithm, and all fluxes share another, s_F = 0.05. These errors are mutually independent, and the temperatures are taken as error-free. Below, δ denotes a standard deviation. We seek the critical nucleus size i, the diffusion coefficient D at T₀, and the constants in D = D₀ exp(−βE_d), where β = 1/(k_B T). In lattice units D has the unit s⁻¹.

In the model the steps are straight and a distance L apart. Condensation is complete, meaning that no atom desorbs. The steps absorb every adatom that reaches them from either side and release none. Clusters of up to i atoms are in equilibrium with the adatoms, and larger ones are stable and immobile. The binding energy E_i of the critical cluster is counted positive relative to i separate adatoms, so E₁ = 0.

I also take the step motion to be slow compared with diffusion, the adatoms to be dilute, and nucleation to consume a small share of the deposit; we shall check these three premises with the fitted values. The adatom density on an island-free terrace then obeys D n″ + F = 0 with n(0) = n(L) = 0, so

n(x) = F x(L − x)/(2D).   (1)

Mass action, with unit configurational weight, gives the density of critical clusters as nⁱ exp(βE_i). Each becomes stable at the rate σDn, which defines the capture number σ. I treat σ as a constant with the assumed value 3, and give ln σ an assumed independent uncertainty s_σ = 0.3. The nucleation rate per site is

J = σD n^(i+1) exp(βE_i).

A monolayer takes the time 1/F, so the number of nuclei per L × L patch and monolayer is

P = (L/F) ∫₀ᴸ J dx = c_i σ (F/D)ⁱ L^(2i+4) exp(βE_i),   (2)

where the substitution x = Lu gives

c_i = 2^(−i−1) ∫₀¹ [u(1 − u)]^(i+1) du = [(i + 1)!]²/[2^(i+1) (2i + 3)!].

By (1), a step collects FL/2 from each side. It moves at the speed FL and sweeps one terrace in the time 1/F. Thus P counts the nuclei that a patch forms before the step has passed over it, and we call P < 1 step flow and P > 1 island growth. Setting P = 1 gives

L_c = (c_i σ)^(−1/(2i+4)) (D/F)^(i/(2i+4)) exp[−E_i/((2i + 4) k_B T)].   (3)

Both series are therefore straight lines for ln L_c, one against ln F and the other against β. For points (X_j, Y_j) with mean abscissa ⟨X⟩, the least-squares slope is

b = Σ (X_j − ⟨X⟩) Y_j/S,   S = Σ (X_j − ⟨X⟩)².

The weights (X_j − ⟨X⟩)/S sum to zero, and their squares sum to 1/S. Hence δb = ε/√S, the slope is uncorrelated with the mean of the Y_j, and a shift common to all Y_j or all X_j drops out. Neither the calibrations nor σ can affect a slope.

Take the flux series first. By (3) its slope is −q, with q = i/(2i + 4). The data give S = 13.3 and q = 0.174 ± 0.008. Inverting, and propagating the error to first order,

i = 4q/(1 − 2q),   δi = (i + 2)² δq,

we obtain i = 1.06 ± 0.08. A nucleus with i = 2 would require q = 1/4, which lies 9.3 standard deviations away, and larger nuclei lie farther still because q rises with i. We conclude that i = 1: a pair of atoms is already stable.

With E₁ = 0 and c₁ = 1/120, equation (3) becomes

L_c = (120 D/(σF))^(1/6),   or   D = σF L_c⁶/120.   (4)

Averaging ln D over the five runs gives D(T₀) = 8.0 × 10⁴ s⁻¹. The sum of the squared residuals of ln L_c, divided by ε², is χ² = 2.9 for four degrees of freedom.

According to (4), an error in ln L_c enters ln D six times over, while errors in ln F and ln σ enter once. The random part averages over the five runs and the shared parts do not:

(δ ln D)² = 36ε²/5 + 36s_L² + s_F² + s_σ².   (5)

The square roots of the four terms are 0.080, 0.120, 0.050 and 0.300. Together they give δ ln D = 0.337, a factor of 1.40 in D. The capture number contributes most, and unlimited repetition of the runs would lower δ ln D no further than 0.327. Since (4) contains D and σ through their ratio, no set of such widths can separate them. The threshold acts in the same way: placing the transition at P = P* instead of 1 would divide the inferred D by P* and leave both slopes unchanged.

Now take the temperature series. By (3) its slope against β is −(iE_d + E_i)/(2i + 4), which for i = 1 contains the barrier alone, because E₁ = 0. I assume that i = 1, found at T₀ from the flux series, holds from 260 to 340 K, so the slope is −E_d/6. With S = 68.8 eV⁻² for this series,

E_d = 0.435 eV,   δE_d = 6ε/√S = 0.022 eV,

and χ² = 1.9 for two degrees of freedom. This barrier is independent of the value assumed for σ and of both calibrations.

The height of the second line provides a check. At β₀ = 1/(k_B T₀) it gives L_c = 26.2, while (4) with the D of the first series gives 26.1 at the same flux. The shared errors cancel in the ratio, whose logarithm has the standard deviation ε√[1/5 + 1/4 + (β₀ − ⟨β⟩)²/S] = 0.020. The two series agree within it.

The prefactor follows from ln D₀ = ln D(T₀) + β₀E_d. The two terms have independent errors, because E_d comes from separate runs and is free of the shared errors. Therefore

(δ ln D₀)² = (δ ln D)² + (β₀ δE_d)².

The result is D₀ = 1.6 × 10¹² s⁻¹, uncertain by a factor of 2.5, with the larger contribution coming from the barrier. The errors of ln D₀ and E_d have the correlation coefficient β₀ δE_d/δ ln D₀ = 0.93. To carry the errors to another temperature, use ln D(T) = ln D(T₀) − (β − β₀)E_d, whose two terms are independent.

We can now check the three premises. The ratio of step speed to diffusion speed D/L is FL²/D, which at the transition equals 120/(σL_c⁴). The peak adatom density in (1) is one eighth of this. The share of deposited atoms used in forming pairs is 2P/L², or 2/L_c² at the transition. All three are largest at the smallest width, L_c = 17.3, where they are 4.5 × 10⁻⁴, 5.6 × 10⁻⁵ and 0.0067, each below one percent.

Finally, suppose that you want step flow at T₀ on a sample with terrace width L_s = 30. By (4) the flux must stay below

F_c = 120 D/(σL_s⁶) = 0.0044 ML/s.

This is the geometric mean of F (L_c/L_s)⁶ over the first series, so σ cancels. The calibration errors cancel too, provided you read L_s on the same length scale and set the flux with the same gauge. If ln L_s has its own random error ε, then δ ln F_c = 6ε√(1 + 1/5) = 0.20. The flux limit is thus known to a factor of 1.22, more closely than the diffusion coefficient from which we calculated it.

With best regards